Slater's half-core-hole approximation from Janak's theorem and from linear response, part 2

How well does one Kohn-Sham eigenvalue give the energy needed to remove a core electron? Core orbital φ_i has occupation n = 1 − q, where q is the removed charge; all other occupations are fixed. E is the total energy with stationary orbitals, h the one-electron operator, and ε the core eigenvalue. Arguments of E and ε are occupations, and primes on ε are derivatives with respect to n. The removal energy is

I = E(0) − E(1).

The first derivation integrated Janak's theorem,

dE/dn = ε_i(n),

along a continuous branch, and found

I = −∫₀¹ ε(n)dn,

I = −ε(½) − ε″(½)/24 − ε⁗(½)/1920 − …

|I + ε(½)| ≤ max|ε″|/24.

The half-hole rule is I ≈ −ε(½); the full-level estimate is −ε(1). Errors are estimate minus I, for the same functional.

The second derivation starts from the full atom and compares the total energy to second order in the hole with the eigenvalue to first order. Real parameters y_α rotate the orbitals while keeping them orthonormal, with y = 0 at the stationary solution for the full level. G(q,y) is the energy with removed charge q and orbitals y; at its stationary point in y it is the physical energy. The densities ρ_i = |φ_i|² and ρ_α = ∂ρ/∂y_α are taken at q = 0 and y = 0. (A|B) is the integral over density A, summed over spin, of the first-order change in the Hartree and exchange-correlation potentials caused by a density change B; (A|B) = (B|A).

The example is a free Ga atom in the local spin-density approximation (Slater exchange, VWN correlation), without relativity, with a minority-spin hole spread evenly over its shell. Energies are measured from an electron at rest far away. For 3d, −ε is 19.935, 28.109 and 37.226 eV at n = 1, ½ and 0, and I = 28.266 eV. For 1s, −ε(½) = 10229.967 eV and I = 10224.947 eV.

The next step is to expand G about the full atom.

**The energy to second order**

The coefficients of G follow one at a time.

The derivative with respect to q at fixed orbitals is −⟨φ_i|h|φ_i⟩, because removing charge lowers the occupation. At the starting point it is −ε(1).

Differentiate once more with respect to q, still at fixed orbitals. The density changes by −ρ_i per unit q, so the expectation value of h changes by −(ρ_i|ρ_i). The minus sign in front of the expectation value reverses this, and

∂²G/∂q² = S = (ρ_i|ρ_i).

The derivative with respect to y alone vanishes at the starting point, because the orbitals there are stationary.

For the mixed derivative, differentiate −⟨φ_i|h|φ_i⟩ with respect to y_α. The change of φ_i itself gives −ε(1)∂⟨φ_i|φ_i⟩/∂y_α, which is zero. The change of h through the density gives

w_α = −(ρ_i|ρ_α).

Finally, let H be the matrix of second derivatives of G with respect to y. It is the stiffness of the full atom against rotations of its orbitals. It is assumed positive definite for the rotations retained here, as it is when the starting solution is a proper minimum.

To second order in q and y together,

G = E(1) − qε(1) + ½Sq² + q w·y + ½y·Hy.

Stationarity in y requires

qw + Hy = 0, so y = −qH⁻¹w.

The mixed term then equals −q²w·H⁻¹w, and the stiffness term equals +½q²w·H⁻¹w. With the abbreviation

a = w·H⁻¹w ≥ 0,

the energy after removal of q is

E(1 − q) = E(1) − qε(1) + ½(S − a)q² + terms of order q³.

Setting q = 1 and dropping the higher terms gives

I ≈ −ε(1) + ½(S − a).

**Rotations that cost nothing at first**

One class of rotation needs separate treatment. If another orbital k of the same spin is also full at the start, a rotation z between i and k leaves the initial density and energy unchanged. Its stiffness at q = 0 is zero, so it cannot be included in H.

It does not disturb the result at the order needed. Let this rotation be applied to the full orbitals before the rotations y. Then G does not depend on z at q = 0, and every term containing z carries at least one factor q. The term in qz has the coefficient −2⟨φ_k|h|φ_i⟩ for real orbitals, which is zero because both are eigenfunctions. The leading terms that remain are of the forms q²z, qyz and qz². Since y is proportional to q, stationarity makes z proportional to q as well, provided the two levels are not degenerate. All these terms are then of order q³. They belong to the error of the half-hole rule and not to its leading part.

For a Ga 3d hole with spherical shells this class is empty, because no other d shell is occupied. For a 2p hole it contains the rotation between 2p and 3p.

**The eigenvalue to first order**

Now find the core eigenvalue directly. First-order perturbation theory says that its change is the expectation value, in the original orbital, of the change in h. The density change caused by the hole has two parts, the removed charge and the response of the orbitals:

δρ = −qρ_i + Σ_α y_αρ_α.

Therefore

ε(1 − q) − ε(1) = (ρ_i|δρ) = −qS + Σ_α y_α(ρ_i|ρ_α) = −qS − w·y.

The last step uses the definition of w. Insert y = −qH⁻¹w and reverse the overall sign:

−ε(1 − q) = −ε(1) + q(S − a) + terms of order q².

At q = ½ this is

−ε(½) ≈ −ε(1) + ½(S − a),

which is the expression already found for I. The two calculations meet at half occupation because the energy contains ½q² at q = 1, while the eigenvalue contains q. With q = 1 in the eigenvalue, the correction S − a would be counted at twice its proper size.

**Relaxation by itself**

The constants S and a have different meanings. S belongs to orbitals that have not moved. It contains the repulsion of the core density with itself, reduced by whatever the exchange-correlation functional cancels. The constant a comes from the response of the orbitals, which move toward the hole and screen it.

To isolate relaxation, let E_frozen(q) be the energy with charge q removed and the initial orbitals kept. Define

R(q) = E_frozen(q) − E(1 − q).

Here R(0) = 0. At second order E_frozen contains ½Sq² and E(1 − q) contains ½(S − a)q², so

R(q) = ½aq² + cq³ + …

There is no linear term, because a first-order orbital change costs and gains nothing at a stationary point. For the quadratic part,

R′(½) = a/2 = R(1).

The rate at which relaxation lowers the cost of removal, taken at half a hole, equals the relaxation energy of a whole hole. This is how midpoint occupation cancels the quadratic relaxation error. The same algebra applied to ½Sq² cancels the quadratic frozen term.

With the cubic term kept, R(1) = a/2 + c and R′(½) = a/2 + ¾c, hence

R(1) − R′(½) = c/4.

The midpoint thus cancels the quadratic relaxation error and reduces the cubic one to a quarter of the cubic term itself.

This separation also shows that the error of −ε(1) is not due to relaxation alone. In a density functional the leading difference is

I + ε(1) ≈ ½(S − a),

so relaxation and the frozen self-term enter with opposite signs. For Ga 3d the slope of ε at the full level gives about 7.6 eV for the right side, against 8.33 eV for the left; the rest comes from cubic and higher terms. In Hartree-Fock theory the exchange energy of an orbital with itself cancels its own Coulomb energy. For a hole in one spin orbital the quadratic frozen term is then zero, and the error of the full-level eigenvalue is due to relaxation alone: I + ε(1) = −R(1). The full-level value is then too large when R(1) is positive. In the Ga calculation it is too small. The cancellation does not carry over to a hole spread evenly over a shell, because the interactions between different sublevels remain. For Ga 3d, Hartree-Fock theory with the spread occupation keeps a frozen term of about 12 eV. The local functional gives about 15 eV whether the hole is spread or confined to one orbital.

**The two parts for Ga 3d**

With the orbitals of the neutral atom frozen, removal of a 3d electron costs 35.143 eV. This exceeds −ε(1) by

35.143 − 19.935 = 15.208 eV,

which is the frozen self-term, including its small higher-order parts. Allowing the orbitals to relax lowers the cost by R(1) = 6.877 eV:

35.143 − 6.877 = 28.266 eV.

The full-level estimate therefore fails by −15.208 + 6.877 = −8.331 eV. The larger contribution is the self-term, not relaxation.

At the midpoint the relaxation slope is R′(½) = 7.036 eV, close to R(1) as the quadratic argument requires. The frozen slope there is the half-hole eigenvalue with the relaxation slope restored:

28.109 + 7.036 = 35.145 eV.

It agrees with the frozen removal energy of 35.143 eV to 0.002 eV. The half-hole rule is thus almost exact for the frozen part. The relaxation part contributes −(7.036 − 6.877) = −0.159 eV to the error of −ε(½). This is slightly larger in size than the total error of −0.156 eV, and the small positive contribution of the frozen part makes up the difference within rounding. The error left by the half-hole rule is here essentially a departure of relaxation from the quadratic law.

The onset of relaxation provides another test. Removing 0.10 and 0.05 of an electron gives R(0.10)/R(0.05) = 3.978. A quadratic law requires 4. The cubic term can be estimated from the midpoint values:

c ≈ 4(6.877 − 7.036) = −0.636 eV,

a/2 ≈ 6.877 + 0.636 = 7.513 eV.

With these constants the expected ratio is

4(7.513 − 0.0636)/(7.513 − 0.0318) = 3.983.

The cubic term explains most of the departure from 4. The remaining 0.005 shows that the cubic form is not complete. The ratio 3.978 by itself implies c/(a/2) ≈ −0.11, against −0.085 from the midpoint values, so the constants above absorb higher terms and are only rough.

**What each derivation assumes**

Both derivations need stationary orbitals, a functional that can be used at fractional occupation, and a level that keeps its identity as its charge is removed. They differ in what they require beyond this.

The first needs a continuous branch over the whole interval from n = 1 to n = 0. It does not need small relaxation or a positive stiffness matrix. Its integral formula holds for a strongly nonlinear ε(n), and the bound max|ε″|/24 applies whenever ε″ is continuous. In return it treats the energy as a single curve. It does not say which part of the curvature comes from frozen orbitals and which from their response.

The second needs detailed information at one point, the full atom. It assumes that the stiffness matrix can be inverted and that second-order response may be extended to a whole hole. It supplies the mechanism and separates S from a. It does not need Janak's theorem, since it obtains the energy and the eigenvalue by separate expansions. It cannot by itself say how large the neglected cubic terms are.

The overlap can be made explicit. Differentiate the second-order energy with respect to q:

dE(1 − q)/dq = −ε(1) + q(S − a).

This is the first-order expression for −ε(1 − q), so the second derivation reproduces Janak's theorem to that order. If the energy also has a cubic term Cq³, the midpoint slope contains ¾C and the removal energy contains C. The half-hole error is −C/4. In the language of the first derivation −ε contains 3Cq², so ε″ = −6C and the error is ε″/24 = −C/4. The two descriptions of the leading error agree.

The 1s level shows where the distinction matters. Its half-hole error of 5.020 eV does not contradict the integral of Janak's theorem. With eight Gauss points the integral reproduces the total-energy difference of 10224.947 eV to the printed digits. What fails at the level of 5 eV is the replacement of the integral by one point, and with it the assumption that an energy expanded to second order describes a complete hole.

**Beside a gallium nitride film**

The Ga 3d line is used as a reference level in photoemission from GaN films. It lies roughly 20 eV below the Fermi level there. The calculated I of 28.3 eV belongs to a free atom and is measured from the vacuum, so the two numbers are not directly comparable. The closeness of −ε(1) = 19.9 eV to the measured position is no evidence for the full-level eigenvalue, because it combines an error of −8.3 eV with a different surrounding and a different zero of energy.

The assumption that a film breaks most plainly is isolation. In a solid the neighbouring electrons also screen the hole. A Born estimate gives the order of magnitude. Charging a sphere of radius a₀ with charge e costs e²/(8πε₀a₀) in vacuum, and this is divided by κ in a medium of relative permittivity κ. The energy gained by screening is therefore

ΔE = (1 − 1/κ)e²/(8πε₀a₀).

With rough values for GaN, κ = 5.3 and a₀ = 0.195 nm, about one bond length, ΔE is about 3 eV. The radius is an assumption, and half the radius would give twice the energy, so the figure is no more than an order of magnitude. With this choice, subtracting ΔE from the atomic result moves 28 eV to about 25 eV. The site potential in the crystal, the change of chemical state and the distance from the vacuum level to the Fermi level are still missing, so this is not a predicted line position.

Three effects left out of the atomic calculation itself were computed, and each is smaller than this screening energy. A scalar-relativistic treatment of the one-electron operator, with the orbitals reconverged, changes I by −0.69 eV. A first-order estimate of the 3d spin-orbit splitting is 0.47 eV. A majority-spin hole lies 0.11 eV above a minority-spin hole in this spherical model, which does not resolve the multiplets of the ion. The spherical spreading of the hole is a further approximation: confining the hole to one real d orbital raises I by about 0.2 eV.

The functional itself is a further source of error. Correlation contributes 1.6 eV to I, found by comparison with a self-consistent exchange-only calculation. That is the size of the contribution, not of its error. For a single 3d electron, represented by its spherical density, the Coulomb self-energy and the exchange-correlation energy ought to cancel. They leave 1.5 eV. For the density of one real d orbital the remainder is about −0.9 eV instead, so the figure gives a scale and not a correction. On this scale the half-hole error of 0.16 eV is not the main uncertainty in an absolute 3d energy.

Band alignment by photoemission uses differences of core levels between layers, together with the distance from the core level to the valence-band edge in each material. If the same functional and the same half-hole procedure are applied at sites A and B, the leading error of the calculated difference is

(ε″_A − ε″_B)/24.

It cancels to the extent that the two eigenvalue curves bend equally. Whether they do so for the same element in similar surroundings has not been tested here. Where screening differs strongly between the sites, as between a semiconductor and a metal contact, a difference of total energies at one site of each kind would show whether the cancellation holds. The further values for the three levels are in the numerical output.

Values computed for the example and the checks

```
Ga atom, spin-polarized LDA, minority-spin holes
Mg check, total-energy gap: 0.0000 eV
Ga neutral total energy: -52296.16 eV
3d -eps at n=1: 19.935 eV
3d -eps at n=1/2: 28.109 eV
3d -eps at n=0: 37.226 eV
3d removal energy E(0)-E(1): 28.266 eV
3d integral of -eps: 28.266 eV
3d error of n=1 estimate: -8.331 eV
3d error of n=1/2 estimate: -0.1561 eV
3d eps'' at n=1/2: -3.713 eV
3d predicted n=1/2 error: -0.1561 eV
2p -eps at n=1: 1090.923 eV
2p -eps at n=1/2: 1121.964 eV
2p -eps at n=0: 1154.131 eV
2p removal energy E(0)-E(1): 1122.151 eV
2p integral of -eps: 1122.151 eV
2p error of n=1 estimate: -31.228 eV
2p error of n=1/2 estimate: -0.1870 eV
2p eps'' at n=1/2: -4.462 eV
2p predicted n=1/2 error: -0.1870 eV
1s -eps at n=1: 10072.742 eV
1s -eps at n=1/2: 10229.967 eV
1s -eps at n=0: 10352.813 eV
1s removal energy E(0)-E(1): 10224.947 eV
1s integral of -eps: 10224.947 eV
1s error of n=1 estimate: -152.205 eV
1s error of n=1/2 estimate: 5.0199 eV
3d dE/dn at n=1/2, finite difference: -28.1095 eV
3d frozen-orbital removal energy: 35.143 eV
3d frozen self-term beyond -eps(1): 15.208 eV
3d relaxation energy R(1): 6.877 eV
3d relaxation slope R'(1/2): 7.036 eV
3d ratio R(0.10)/R(0.05): 3.978
scalar-relativistic shift of 3d I: -0.687 eV
3d spin-orbit splitting: 0.469 eV
majority minus minority 3d hole: 0.112 eV
correlation part of 3d I: 1.592 eV
one-3d-orbital self-interaction: 1.459 eV
rough GaN-like dielectric constant (input): 5.3
rough cavity radius (input): 0.195 nm
Born screening energy in solid: 3.00 eV
```
